# Two derivations of the beta-decay Fermi function for a point nucleus, part 1

(Sections cited here and not found follow in the second part.)

An electron of kinetic energy \(5\times10^{5}\) eV leaving a bare silver nucleus (\(Z=47\), radius \(R=5.73\times10^{-5}\) Å) has a Fermi function of 4.98 at leading order in \(R\). The Schrödinger density enhancement at the same ratio of charge to velocity is 2.72, smaller by a factor 1.83. The Schrödinger number contains no radius, whereas the Dirac number is multiplied by 0.919 when \(R\) is doubled. At the same leading order in \(R\) the complete \(j=1/2\) density gives 5.13 and not 4.98. All of this follows from the expression

\[
F=2(1+\gamma)\,(2pR)^{2\gamma-2}\,e^{\pi\eta}\,\frac{|\Gamma(\gamma+i\eta)|^{2}}{\Gamma(2\gamma+1)^{2}}
\]

and from an exact statement of which density it measures. It is the leading term for small \(R\) of the orbital \(l=0\) part of the \(j=1/2\) density around a point charge. The full \(j=1/2\) density has the prefactor 4 in place of \(2(1+\gamma)\).

## The problem common to both derivations

**Radial equations.** Atomic units are used, with \(c=1/\alpha\). The nucleus is an unscreened, infinitely heavy point charge, \(V=-Z/r\); for positrons \(Z\to-Z\). With total energy \(E\), define

\[
W=\frac{E}{c},\quad p^2=W^2-c^2,\quad \zeta=\frac{Z}{c},\quad \gamma=\sqrt{1-\zeta^2},\quad \eta=\frac{\zeta W}{p},
\]

with \(|\zeta|<1\). Since \(v/c=p/W\), \(\eta=Z/v\). The state is \(\psi=r^{-1}(P\chi_\kappa,\ iQ\chi_{-\kappa})\), \(g=P/r\), \(f=Q/r\). For \(j=1/2\), \(\chi_{-1}=Y_{00}\times\)(spin state) has \(l=0\), and \(\chi_{+1}=-\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi_{-1}\) has \(l=1\); because \((\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1\), \(\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi_\kappa=-\chi_{-\kappa}\) for both signs. From \(\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34\), which is 0 for \(l=0\) and \(-2\) for \(l=1\), one has \(\boldsymbol\sigma\cdot\mathbf L\,\chi_\kappa=-(\kappa+1)\chi_\kappa\). The Pauli identity gives \((\boldsymbol\sigma\cdot\hat{\mathbf r})(\boldsymbol\sigma\cdot\mathbf p)=-i\partial_r+i\,\boldsymbol\sigma\cdot\mathbf L/r\), and multiplying by \(\boldsymbol\sigma\cdot\hat{\mathbf r}\) from the left,

\[
\boldsymbol\sigma\cdot\mathbf p\,\frac{G(r)}{r}\chi_\kappa=i\Big[\Big(\frac Gr\Big)'+\frac{1+\kappa}{r}\frac Gr\Big]\chi_{-\kappa}=\frac{i}{r}\Big(G'+\frac{\kappa G}{r}\Big)\chi_{-\kappa}.
\]

The lower row of the Dirac equation, \(c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_{\rm up}=(E-V+c^2)\psi_{\rm low}\), and the upper row, \(c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_{\rm low}=(E-V-c^2)\psi_{\rm up}\), in which \(i\cdot i=-1\) and \(\kappa\to-\kappa\), become after division by \(c\)

\[
P'=-\frac{\kappa}{r}P+\Big(W+c+\frac{\zeta}{r}\Big)Q,\qquad Q'=\frac{\kappa}{r}Q-\Big(W-c+\frac{\zeta}{r}\Big)P. \tag{1}
\]

For \(\kappa=+1\) the substitution \(\tilde P=Q\), \(\tilde Q=-P\) turns (1) into \(\tilde P'=\tilde P/r+(W-c+\zeta/r)\tilde Q\), \(\tilde Q'=-\tilde Q/r-(W+c+\zeta/r)\tilde P\). This is the \(\kappa=-1\) system with \(c\to-c\) at fixed \(W\) and \(\zeta\). Hence \(Q_{+1}^2\) follows from \(P_{-1}^2\), and \(P_{+1}^2\) from \(Q_{-1}^2\), by reversing the sign of \(c\).

**Which components count.** In the allowed approximation of beta decay the nuclear operators are \(1\) and \(\boldsymbol\sigma\), the neutrino wave is constant over the nucleus, and the electron wave function enters through its average over directions, taken here on the sphere \(r=R\). An average over the sphere keeps only \(Y_{00}\). The upper component carries \(\chi_{-1}\) only for \(\kappa=-1\), the lower one only for \(\kappa=+1\), so the survivors are \(g_{-1}\) and \(f_{+1}\). The projector \((1-\gamma_5)/2\) maps an upper spinor \((\chi,0)\) to \((\chi,-\chi)/2\) and a lower spinor \((0,\chi)\) to \((-\chi,\chi)/2\), which have equal norm, so the two survivors enter the rate with equal weight. The parts \(f_{-1}\) and \(g_{+1}\) multiply \(\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi_{-1}\), average to zero, and can act only through nuclear matrix elements that contain \(\hat{\mathbf r}\). The definition is therefore

\[
F=\frac{[g_{-1}^2+f_{+1}^2](R)}{[g_{-1}^2+f_{+1}^2]_{Z=0,\ r\to0}},
\]

with equally normalised states above and below. The closed formula is the leading term of this ratio for small \(R\); from here on \(F\) denotes that leading term, and the ratio itself at finite \(R\) is called the unexpanded value.

**Normalisation.** Each derivation shows that far from the nucleus

\[
P\to\sqrt{W+c}\,N\cos\theta,\qquad Q\to-\sqrt{W-c}\,N\sin\theta,\qquad \theta=pr+\eta\ln 2pr+\text{const}. \tag{2}
\]

For two energies and the same \(\kappa\), inserting (1) into \((P_1Q_2-Q_1P_2)'\) cancels the \(\kappa/r\) terms pairwise and leaves \([(W_1+c)-(W_2+c)]Q_1Q_2+[(W_1-c)-(W_2-c)]P_1P_2\), the \(\zeta/r\) terms cancelling in each bracket. For solutions that vanish at the origin,

\[
\int_0^L(P_1P_2+Q_1Q_2)\,dr=\frac{[P_1Q_2-Q_1P_2]_{r=L}}{W_1-W_2}.
\]

With (2) the numerator is \(N^2[k_{12}\sin\theta_1\cos\theta_2-k_{21}\cos\theta_1\sin\theta_2]\), \(k_{12}=\sqrt{(W_1-c)(W_2+c)}\). It equals \(N^2[\tfrac12(k_{12}+k_{21})\sin(\theta_1-\theta_2)+\tfrac12(k_{12}-k_{21})\sin(\theta_1+\theta_2)]\). The second coefficient vanishes like \(W_1-W_2\), so that term stays bounded, oscillates ever faster with \(L\), and integrates to zero against a smooth function of energy. In the first, \(k_{12},k_{21}\to p\) and \(\theta_1-\theta_2=(p_1-p_2)[L+O(\ln L)]\), so \(\sin(\theta_1-\theta_2)/(p_1-p_2)\to\pi\delta(p_1-p_2)\). With \(dp/dW=W/p\) and \(E=cW\),

\[
\int_0^\infty(P_1P_2+Q_1Q_2)\,dr=\pi WN^2\,\delta(p_1-p_2)=\pi pc\,N^2\,\delta(E_1-E_2).
\]

Energy normalisation means \(N^2=1/(\pi pc)\), independent of \(Z\) and \(\kappa\). Equal normalisation is equal \(N\), and \(N\) cancels from \(F\).

**Free value.** For \(Z=0\), \(\kappa=-1\), differentiating the first equation of (1) gives \(P''=P'/r-P/r^2-(W+c)Q/r-p^2P=-p^2P\). The regular solution with the amplitude of (2) is \(\sqrt{W+c}\,N\sin pr\), so \(g_{-1}^2(0)=(W+c)N^2p^2\), and by \(c\to-c\), \(f_{+1}^2(0)=(W-c)N^2p^2\). The denominator of \(F\) is \(2WN^2p^2\). Multiplied by \(|Y_{00}|^2=1/4\pi\) and by 2 for \(m=\pm\tfrac12\), it is \(pW/(\pi^2c)\), the plane-wave density of states \(\frac{d}{dE}\,p^3/(3\pi^2)\) per unit volume. Thus \(F\) compares the \(l=0\) part of the \(j=1/2\) local density of states at \(R\) with the whole free local density of states.

What remains is to connect the amplitude near the origin with \(N\).

## First derivation: one complex function and Kummer's equation

Set \(P=\sqrt{W+c}\,u\), \(Q=\sqrt{W-c}\,w\), and \(\mu=\zeta c/p\). Because \(\sqrt{(W+c)(W-c)}=p\) and \(\zeta\sqrt{(W\mp c)/(W\pm c)}=\zeta(W\mp c)/p=\eta\mp\mu\), (1) becomes

\[
u'=-\frac{\kappa}{r}u+\Big(p+\frac{\eta-\mu}{r}\Big)w,\qquad w'=\frac{\kappa}{r}w-\Big(p+\frac{\eta+\mu}{r}\Big)u .
\]

For \(\phi=u+iw\) the three kinds of term combine as \(-\kappa(u-iw)/r\), \((p+\eta/r)(w-iu)=-i(p+\eta/r)\phi\), and \(-\mu(w+iu)/r=-i\mu\phi^*/r\):

\[
\phi'=-i\Big(p+\frac{\eta}{r}\Big)\phi-\frac{\kappa+i\mu}{r}\,\phi^* .
\]

Since \(\eta^2-\mu^2=\zeta^2(W^2-c^2)/p^2=\zeta^2\), for \(\kappa^2=1\) one has \(\kappa^2+\mu^2=\gamma^2+\eta^2\equiv D\).

Write \(\phi=r^\gamma e^{-ipr}y\) and \(\phi^*=r^\gamma e^{-ipr}z\), with \(x=2ipr\), so that \(r\partial_r=x\partial_x\). In the equation for \(\phi\) the terms \(-ipr\,y\) cancel; in its complex conjugate they add to \(2ipr\,z=xz\):

\[
(x\partial_x+\gamma+i\eta)\,y=-(\kappa+i\mu)\,z,\qquad (x\partial_x+\gamma-i\eta-x)\,z=-(\kappa-i\mu)\,y .
\]

Applying \((x\partial_x+\gamma-i\eta-x)\) to the first equation gives \((\kappa^2+\mu^2)y=Dy\) on the right. On the left it gives \([(x\partial_x)^2+2\gamma x\partial_x+D]y-x(x\partial_x+\gamma+i\eta)y\). The terms \(Dy\) cancel, and with \((x\partial_x)^2=x^2\partial_x^2+x\partial_x\), division by \(x\) leaves Kummer's equation

\[
xy''+(2\gamma+1-x)y'-(\gamma+i\eta)y=0 .
\]

Its exponents at \(x=0\) are \(0\) and \(-2\gamma\), that is \(\phi\sim r^{\pm\gamma}\). The solution \(r^{-\gamma}\) is not square integrable at the origin when \(\gamma>1/2\). For \(\gamma<1/2\), \(|\zeta|>\sqrt3/2\), it is, and dropping it is an additional boundary condition. For \(|\zeta|>1\) the exponent is imaginary and the point-charge problem has no such solution. The regular solution is

\[
\phi=A\,r^\gamma e^{-ipr}M(a,b,2ipr),\qquad a=\gamma+i\eta,\quad b=2\gamma+1,
\]

with \(M=\sum_n (a)_n x^n/[(b)_n n!]\). At \(x=0\), \(y=A\) and \(z=A^*\), so the first-order equation fixes the phase of \(A=|A|e^{i\xi}\):

\[
e^{2i\xi}=-\frac{\kappa+i\mu}{\gamma+i\eta}=-\frac{(\kappa\gamma+\mu\eta)+i(\mu\gamma-\kappa\eta)}{D}. \tag{3}
\]

**Large \(r\).** Expanding \(e^{xt}\) and using \(\int_0^1t^{a+n-1}(1-t)^{b-a-1}dt=\Gamma(a+n)\Gamma(b-a)/\Gamma(b+n)\) term by term reproduces the series, so

\[
M(a,b,x)=\frac{\Gamma(b)}{\Gamma(a)\Gamma(b-a)}\int_0^1e^{xt}\,t^{a-1}(1-t)^{b-a-1}dt ,
\]

valid because \(\operatorname{Re}a=\gamma>0\) and \(\operatorname{Re}(b-a)=\gamma+1>0\). The factor \(e^{2iprt}\) decays for \(\operatorname{Im}t>0\), where the integrand is analytic, so the path can run from 0 to \(i\infty\) and back from \(1+i\infty\) to 1. On the first leg \(t=i\tau\), only \(\tau\lesssim1/pr\) matters, \((1-t)^{b-a-1}\to1\), and the leg gives \(e^{i\pi a/2}\,\Gamma(a)(2pr)^{-a}\). On the second leg the same argument with \((1-t)^{b-a-1}\) gives a modulus of order \((2pr)^{-\gamma-1}\), smaller by \(1/pr\). Hence

\[
\phi\to A\,\frac{\Gamma(2\gamma+1)}{\Gamma(\gamma+1-i\eta)}\,(2p)^{-\gamma}\,e^{i\pi\gamma/2}e^{-\pi\eta/2}\,e^{-i(pr+\eta\ln2pr)} .
\]

This has the form \(Ne^{-i\theta}\), so \(u=N\cos\theta\), \(w=-N\sin\theta\), which is (2). Taking the modulus and using \(\Gamma(\gamma+1+i\eta)=(\gamma+i\eta)\Gamma(\gamma+i\eta)\),

\[
|A|^2r^{2\gamma}=D\,S,\qquad S\equiv N^2(2pr)^{2\gamma}e^{\pi\eta}\frac{|\Gamma(\gamma+i\eta)|^2}{\Gamma(2\gamma+1)^2}.
\]

**Small \(r\).** At leading order \(\phi=Ar^\gamma\). From (3), \(\cos2\xi=(\gamma-\mu\eta)/D\) for \(\kappa=-1\) and \(-(\gamma+\mu\eta)/D\) for \(\kappa=+1\), so

\[
P_{-1}^2=\tfrac12S\,(W+c)(D+\gamma-\mu\eta),\qquad Q_{+1}^2=\tfrac12S\,(W-c)(D+\gamma+\mu\eta).
\]

The sum is \(S[W(\gamma^2+\gamma+\eta^2)-c\mu\eta]\). Now \(W\eta-c\mu=\zeta(W^2-c^2)/p=\zeta p\), so \(\eta(W\eta-c\mu)=\zeta^2W\), and the bracket is \(W(\gamma^2+\gamma+\zeta^2)=W(1+\gamma)\). The difference is \(S[c(\gamma^2+\gamma+\eta^2)-W\mu\eta]\), and \(W\mu=c\eta\) reduces it to \(Sc\gamma(1+\gamma)\). Half the sum plus or minus half the difference gives

\[
P_{-1}^2=\tfrac12S(1+\gamma)(W+\gamma c),\qquad Q_{+1}^2=\tfrac12S(1+\gamma)(W-\gamma c). \tag{4}
\]

Dividing \(SW(1+\gamma)/R^2\) by \(2WN^2p^2\) produces \((1+\gamma)(2pR)^{2\gamma}/(2p^2R^2)=2(1+\gamma)(2pR)^{2\gamma-2}\) times \(e^{\pi\eta}|\Gamma(\gamma+i\eta)|^2/\Gamma(2\gamma+1)^2\), which is \(F\). The full density follows from the same phases. Replacing \(\cos^2\xi\) by \(\sin^2\xi\) and the reverse, \(Q_{-1}^2+P_{+1}^2=\tfrac12S[(W-c)(D-\gamma+\mu\eta)+(W+c)(D-\gamma-\mu\eta)]=S[W(\gamma^2-\gamma+\eta^2)-c\mu\eta]=SW(1-\gamma)\). All four parts add to \(2SW\), and \(1+\gamma\) is replaced by 2.

**Next order.** With \(M\approx1+2ipr(\gamma+i\eta)/(2\gamma+1)\) and \(e^{-ipr}\approx1-ipr\),

\[
\phi\approx Ar^\gamma\Big[1-\frac{pr\,(2\eta+i)}{2\gamma+1}\Big].
\]

The real part multiplies both squares by \(1-4\eta pr/(2\gamma+1)\). The imaginary part shifts \(\xi\) by \(-\epsilon\), \(\epsilon=pr/(2\gamma+1)\), which changes \(\cos^2\xi\) by \(\epsilon\sin2\xi\) and \(\sin^2\xi\) by \(-\epsilon\sin2\xi\). From (3), \(\sin2\xi=-(\mu\gamma+\eta)/D\) for \(\kappa=-1\) and \(-(\mu\gamma-\eta)/D\) for \(\kappa=+1\). The sum \(P_{-1}^2+Q_{+1}^2\) changes by \(S\epsilon[-(W+c)(\mu\gamma+\eta)+(W-c)(\mu\gamma-\eta)]=-2S\epsilon(W\eta+c\mu\gamma)\). Dividing by \(SW(1+\gamma)\), using \(\eta pR=\zeta WR\) and \(\mu pR=\zeta cR\), and collecting \(2(1+\gamma)+1=2\gamma+3\), the relative correction to \(F\) is

\[
\delta_1=-\frac{2\zeta R\,[(2\gamma+3)W+\gamma c^2/W]}{(1+\gamma)(2\gamma+1)} .
\]

As \(p\to0\), \(W\to c\) and \(\delta_1\to-6ZR/(2\gamma+1)\), which is not zero. The formula for \(F\) therefore needs \(|\zeta|WR\ll1\) as well as \(pR\ll1\); both enter the second-order terms. At \(Z=0\) these are set by \(pR\) alone, as in the \(-(pR)^2/3\) of \((\sin pR/pR)^2\); for \(Z\neq0\) a part of order \((\zeta WR)^2\) survives as \(p\to0\).

The first derivation has connected the amplitude near the origin with \(N\), and so gives \(F\), the prefactor 4 of the full density and the first correction \(\delta_1\). What remains is a second derivation of the leading-order results, a comparison of the two, the limits of \(F\) and the numbers for silver.
